Mean force that closes all bumps under a parallel rigid die

1. Premises and symbols

A glass substrate carries N ≥ 2 bumps, each a polymer core with a metal coat. A flat die comes down on them.

– Die and substrate are rigid. The press holds the die parallel to the substrate and takes up any tilting moment.
– Bump i has free height hᵢ = μ + s Zᵢ. The Zᵢ are independent standard normal variables; s is the standard deviation of height.
– A bump touched by the die and shortened by u pushes back with force k u. An untouched bump carries no force. The linear law holds at every compression reached.
– The bumps carry the whole force and do not act on each other. There is no adhesion.
– z is the height of the die face above the substrate. Compressive force counts as positive.

Closing means that the die, on its way down, first touches the shortest bump: z = h_min. The force at that moment is F_c. It varies from one set of bumps to the next; E denotes the mean over such sets.

Normal functions:
φ(x) = exp(−x²/2)/√(2π)
Φ(x) = ∫ φ(t) dt from −∞ to x
Q(x) = 1 − Φ(x)

Further symbols:
M = largest of N independent standard normals
m_N = E M = ∫ x N φ(x) Φ(x)^(N−1) dx over all x
L = √(2 ln N)
b = 1/√(2π)

The density under the integral is the derivative of P(M ≤ x) = Φ(x)^N.

Result to be derived:

E F_c = N k s m_N, with m_N/L → 1 as N → ∞.

One estimate serves both routes. For x ≥ 0, φ falls on the interval from x to x + 1, so Q(x) ≥ φ(x + 1). Take a fixed c with 0 < c < 1 and put x = cL. Since N = exp(L²/2),

N Q(cL) ≥ b exp[(1 − c²)L²/2 − cL − 1/2] → ∞.   (1)

The quadratic term in L has a positive coefficient and outgrows the linear one.


2. Route A: force balance in the closed state

Step A1. Force for one set of bumps.
At z = h_min bump i is shortened by hᵢ − h_min. For the shortest bump this is zero. Add the forces:

F_c = k Σ(hᵢ − h_min) = N k (h̄ − h_min),

where h̄ is the arithmetic mean of the N heights. No probability has entered so far.

Step A2. Mean over sets.
E h̄ = μ. Also h_min = μ + s min Zᵢ, and −min Zᵢ = max(−Zᵢ). The variables −Zᵢ are again independent standard normals, so their largest has mean m_N. Hence

E h_min = μ − s m_N,
E F_c = N k [μ − (μ − s m_N)] = N k s m_N.

This holds for each N ≥ 2.

Step A3. Upper bound on m_N.
For t > 0 the exponential function is convex, so Jensen's inequality gives

exp(t m_N) ≤ E exp(tM) ≤ Σ E exp(tZᵢ) = N exp(t²/2).

The second inequality holds because exp(tM) is one of the N positive terms in the sum. Take logarithms and divide by t:

m_N ≤ (ln N)/t + t/2.

The right side is least where −(ln N)/t² + 1/2 = 0, that is at t = L. Its value there is L/2 + L/2. So m_N ≤ L.

Step A4. Lower bound on m_N.
Let q be the inverse function of Q. The variables Uᵢ = Q(Zᵢ) are independent and uniform between 0 and 1. Q falls, so the largest Z belongs to the smallest U: M = q(U_min). From P(U_min > u) = (1 − u)^N,

E U_min = ∫ (1 − u)^N du from 0 to 1 = 1/(N + 1).

Let g(u) be the larger of q(u) and 0. For u < 1/2,

q′ = −1/φ(q), q″ = q/φ(q)² > 0.

For u > 1/2, g = 0. At u = 1/2 the slope rises from −√(2π) to 0. So g is convex on the whole interval, and Jensen's inequality gives

E max(M, 0) ≥ g(1/(N + 1)) = q(1/(N + 1)).

The negative part of M is still to be subtracted. M ≥ Z₁, so max(−M, 0) ≤ max(−Z₁, 0), whose mean is ∫ xφ dx from 0 to ∞ = b. Therefore

m_N ≥ q(1/(N + 1)) − b.

Step A5. Limit.
By (1), Q(cL) > 1/(N + 1) once N is large enough. Since q falls, q(1/(N + 1)) > cL. Together with A3,

c − b/L < m_N/L ≤ 1 for large N.

L grows without bound and c may be taken as close to 1 as desired. Hence m_N/L → 1. This completes route A.


3. Route B: stiffness summed along the stroke

Step B1. Force as an integral.
Let n(z) be the number of bumps taller than z. These are the bumps under load when the die face is at z. A further descent dz shortens each of them by dz, so the force rises by k n(z) dz. Above the tallest bump n = 0. Summing from there down to closing,

F_c = k ∫ n(z) dz from h_min to ∞.

Small example with four bumps. Heights relative to μ, given: 0.3, 0.1, -0.1 and -0.4 µm. Assumed stiffness: k = 5000 N/m. The die crosses three gaps with one, two and three bumps under load:

F_c = k [1·(h₁ − h₂) + 2·(h₂ − h₃) + 3·(h₃ − h₄)] = 7.50 mN.

Step B2. Removing the random limit.
Below h_min all N bumps are under load. Subtract N wherever n(z) = N; the integrand then vanishes there, and the integral may run over all z:

F_c = k ∫ [n(z) − N·1{n(z) = N}] dz.

The symbol 1{…} is 1 if the statement holds and 0 otherwise.

Step B3. Mean count.
Put x = (z − μ)/s. Each bump is taller than z with probability Q(x), so E n = N Q(x). By independence, all N are taller with probability Q(x)^N. The integrand in B2 is nowhere negative, so by Tonelli's theorem mean and integral may be exchanged. With dz = s dx,

E F_c = N k s J_N, J_N = ∫ [Q(x) − Q(x)^N] dx over all x.

Replace x by −x and use Q(−x) = Φ(x):

J_N = ∫ [Φ(x) − Φ(x)^N] dx.

Step B4. J_N is the mean maximum.
Integrate by parts, with x as the integral of 1. The boundary term x(Φ − Φ^N) vanishes at both ends: for x > 0 the bracket is at most (N − 1)Q(x), for x < 0 it is at most Φ(x), and both tails fall faster than 1/|x|. What remains is

J_N = ∫ x [N φ Φ^(N−1) − φ] dx = m_N − 0.

The second term is the mean of a standard normal. So E F_c = N k s m_N.

Step B5. Splitting the integral.
By parts, ∫ Q dx from 0 to ∞ = ∫ xφ dx from 0 to ∞ = b. By symmetry ∫ Φ dx from −∞ to 0 = b. For x > 0 write Φ − Φ^N = (1 − Φ^N) − Q. The two contributions b cancel:

J_N = ∫ (1 − Φ^N) dx from 0 to ∞ − ∫ Φ^N dx from −∞ to 0.

The second integral lies between 0 and b. The first has an integrand that falls with x and stays between 0 and 1.

Step B6. Upper bound.
1 − Φ^N = 1 − (1 − Q)^N is at most 1 and at most N Q. Use the first bound up to L and the second beyond it. For x > 0,

Q(x) ≤ ∫ (t/x) φ(t) dt from x to ∞ = φ(x)/x.

Hence

∫ Q dx from L to ∞ ≤ ∫ (x/L²) φ dx from L to ∞ = φ(L)/L².

Since N φ(L) = b,

J_N ≤ L + b/L².

Step B7. Lower bound and limit.
On the interval from 0 to cL the integrand is at least 1 − Φ(cL)^N. From 1 − Q ≤ exp(−Q),

J_N ≥ cL [1 − exp(−N Q(cL))] − b.

By (1) the bracket tends to 1. Divide both bounds by L and let N → ∞. The limits of J_N/L lie between c and 1 for each c < 1. Hence J_N/L → 1. This completes route B.


4. Model with 400 bumps

Stiffness k = 5000 N/m as assumed above; assumed height deviation s = 0.2 µm. The following numbers belong to this model.

Mean maximum: m_N = 2.968
Mean closing force: N k s m_N = 1.19 newton
Mean force per bump: k s m_N = 2.97 mN
Mean descent below the average height μ: s m_N = 0.594 µm

The tallest bump is shortened by h_max − h_min. By symmetry this has mean 2 s m_N = 1.19 µm. Its mean force is 2 k s m_N = 5.94 mN, twice the mean force per bump.

Leading term compared with m_N, same k and s:

N = 100: m_N = 2.51, L = 3.03, mean force 0.251 newton
N = 400: m_N = 2.97, L = 3.46, mean force 1.19 newton
N = 1600: m_N = 3.37, L = 3.84, mean force 5.40 newton

At N = 400, replacing m_N by L raises the force by 16.6 %. The limit concerns the ratio m_N/L; the force at finite N follows from the integral for m_N.

Force per bump grows with N, because adding a bump cannot lower the largest of the standard normals and raises it with positive probability. From N = 100 to N = 400 the total force grows by the factor 4.73, while the count grows by the factor 4.

Spread between sets. Let v_N be the variance of M. The covariance of h̄ with each hᵢ − h̄ is s²/N − s²/N = 0. These variables are jointly normal, so h̄ is independent of all the differences hᵢ − h̄, and therefore of D = h̄ − h_min. From h_min = h̄ − D,

s² v_N = s²/N + Var D.

Since F_c = N k D, its standard deviation is

σ_F = N k s √(v_N − 1/N) = 0.150 newton.

A press force equal to E F_c therefore leaves some sets unclosed: a variable with nonzero spread exceeds its mean with positive probability. Cantelli's inequality gives

P(F_c ≥ E F_c + 3σ_F) ≤ 1/(1 + 3²) = 1/10.

A press force of E F_c + 3σ_F = 1.64 newton closes at least nine tenths of the sets in this model.


5. What each route assumes

Common to both: rigid parallel faces, linear bumps without mutual action or adhesion, and independent normal heights with one mean and one deviation. Both limits use estimate (1).

Route A, mechanics. It uses the forces in the closed state alone. The path to that state does not enter, provided that each force there equals k times the present compression.

Route A, statistics. F_c = N k (h̄ − h_min) holds for any set of heights. E F_c = N k (μ − E h_min) needs a common finite mean, but neither independence nor normality. These two enter when E h_min is written as μ − s m_N. The limit rests on convexity: Jensen's inequality for the exponential and for g.

Route B, mechanics. It uses the stiffness at each stage of the stroke. The die must descend without reversal in this derivation, and each touched bump must add k to the stiffness from first touch to closing.

Route B, statistics. The mean count N Q needs a common height distribution. The probability Q^N that all bumps are touched needs independence. Normality enters in the shape of Q, in the reflection Q(−x) = Φ(x) and in the tail estimates. The limit rests on splitting an integral at L and at cL.

Two changes of premise follow from the same steps.

– Unequal fixed stiffnesses kᵢ, with the heights as before. Route A gives F_c = Σ kᵢ(hᵢ − h_min). Each difference has mean s m_N, so E F_c = s m_N Σ kᵢ. In route B each touched bump adds its own kᵢ, and N k is again replaced by Σ kᵢ.

– A random shift common to all heights of a set. It cancels in each hᵢ − h_min and leaves F_c unchanged. In the formula s is then the deviation of the independent part of the heights, without the common shift.